# Why program-and-verify narrows memristor resistance, and how relaxation limits it: a program that tests the result

```python
"""
Program-and-verify of a memristor, and the floor set by later relaxation.
Result under test (conductance G, pulses adding gain*m*xi):
  fixed count N : Var G = s0^2 + N m^2 (1+c^2)/k + N^2 m^2 c^2
  stop at first reading above a threshold: Var G = a^2 m^2,
      a^2 = (1+c^2)(1+1/k)(1+2/k)/3 - (1+1/k)^2/4
  relaxation from verify time tv to use time tr adds nu <J^2> ln(tr/tv),
  whatever rule was used at tv.
Symbols: m mean step, xi gamma variable of mean 1 and shape k, c relative
spread of gain between cells, s0 spread of the start, nu relaxing defects per
unit of ln(rate), J conductance jump of one defect.
Conductances are in microsiemens, times in seconds, resistances in kiloohm.
The formulas are compared with pulse-by-pulse and defect-by-defect simulation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid

rng = np.random.default_rng(20240)
CELLS = 100_000

# round model parameters, rough regime of hafnium-oxide filament cells
START, START_SD, TARGET = 20.0, 4.0, 100.0
STEP, SHAPE, GAIN_SD, FIXED_PULSES = 4.0, 2, 0.15, 20
NU, JUMP, P_DOWN = 0.4, 1.0, 0.6
T_VERIFY, T_CHECK, T_USE = 1e-6, 1.0, 1e4
WINDOW = 2.0
TEMP, TEMP_HOT, ATTEMPT = 300.0, 358.0, 1e13
READ_V, READ_TIME, TELEGRAPH, G_SAT = 0.2, 1e-7, 1.0, 200.0


def close(value, expected, rel):
    return abs(value - expected) <= rel * abs(expected)


def write_verify(step, threshold, gain, start, shape=SHAPE,
                 normal_steps=False, saturation=None, telegraph=0.0):
    """Pulse every cell until its reading first reaches the threshold."""
    g = start.copy()
    pulses = np.zeros(g.size, dtype=int)
    active = np.arange(g.size)
    while active.size:
        if normal_steps:
            xi = rng.normal(1.0, shape ** -0.5, active.size)
        else:
            xi = rng.gamma(shape, 1.0 / shape, active.size)
        increment = step * gain[active] * xi
        if saturation is not None:
            increment *= 1.0 - g[active] / saturation
        g[active] += increment
        pulses[active] += 1
        reading = g[active]
        if telegraph:
            reading = reading + telegraph * rng.choice([-1.0, 1.0], active.size)
        active = active[reading < threshold]
    return g, pulses


def relaxation(cells):
    """Sum the jumps of individual defects in three successive time windows."""
    ln_min, ln_max = np.log(1e-7), np.log(1e8)
    count = rng.poisson(NU * (ln_max - ln_min), cells)
    owner = np.repeat(np.arange(cells), count)
    rate = np.exp(rng.uniform(ln_min, ln_max, owner.size))
    fire = rng.exponential(size=owner.size) / rate
    jump = np.where(rng.random(owner.size) < P_DOWN, -JUMP, JUMP)

    def window(begin, end):
        chosen = (fire > begin) & (fire <= end)
        return np.bincount(owner[chosen], weights=jump[chosen], minlength=cells)

    return window(0, T_VERIFY), window(T_VERIFY, T_CHECK), window(T_CHECK, T_USE)


def overshoot_mean(step, shape=SHAPE):
    return step * (1 + 1 / shape) / 2


def overshoot_sd(step, shape=SHAPE, gain_sd=GAIN_SD):
    second = (1 + gain_sd**2) * (1 + 1 / shape) * (1 + 2 / shape) / 3
    return step * np.sqrt(second - (1 + 1 / shape) ** 2 / 4)


def resistance(g):
    return 1e3 / g


log_span = np.log(T_USE / T_VERIFY)
mean_jump = JUMP * (1 - 2 * P_DOWN)
drift = NU * mean_jump * log_span
relax_sd = np.sqrt(NU * JUMP**2 * log_span)
gain = rng.gamma(GAIN_SD**-2, GAIN_SD**2, CELLS)
start = rng.normal(START, START_SD, CELLS)

# overshoot law for several step shapes, and its exact short-distance form
unit_gain, zero_start = np.ones(CELLS), np.zeros(CELLS)
for shape in (1, 2, 5):
    g, _ = write_verify(1.0, 20.0, unit_gain, zero_start, shape=shape)
    assert close(np.mean(g - 20.0), overshoot_mean(1.0, shape), 0.02)
    assert close(np.std(g), overshoot_sd(1.0, shape, 0.0), 0.025)
g, _ = write_verify(1.0, 0.3, unit_gain, zero_start)
short_mc = np.mean(g - 0.3)
short_formula = (3 + np.exp(-4 * 0.3)) / 4
assert close(short_mc, short_formula, 0.015)
assert not close(short_mc, overshoot_mean(1.0), 0.05)

# fixed number of pulses
xi = rng.gamma(SHAPE, 1 / SHAPE, (CELLS, FIXED_PULSES))
g_fixed = start + STEP * gain * xi.sum(axis=1)
part_random = STEP * np.sqrt(FIXED_PULSES * (1 + GAIN_SD**2) / SHAPE)
part_gain = FIXED_PULSES * STEP * GAIN_SD
fixed_sd = np.sqrt(START_SD**2 + part_random**2 + part_gain**2)
assert close(np.std(g_fixed), fixed_sd, 0.02)

# relaxation: size, drift, and independence of what happened before verify
early, middle, late = relaxation(CELLS)
after = middle + late
assert close(np.std(after), relax_sd, 0.02)
assert abs(np.mean(after) - drift) < 0.05
early_late_corr = np.corrcoef(early, after)[0, 1]
assert abs(early_late_corr) < 0.015
unusual = np.abs(early - early.mean()) > 2 * early.std()
assert close(np.var(after[unusual]), relax_sd**2, 0.12)  # small subsample

# scan of step size: spread at verify, spread at use, number of pulses
scan = []
for step in (8.0, 4.0, 2.0, 1.0):
    threshold = TARGET - overshoot_mean(step) - drift
    g, pulses = write_verify(step, threshold, gain, start)
    final = g + after
    total = np.hypot(overshoot_sd(step), relax_sd)
    expected_pulses = ((threshold - START) / (step * (1 - GAIN_SD**2))
                       + (1 + 1 / SHAPE) / 2)
    assert close(np.std(g), overshoot_sd(step), 0.025)
    assert close(np.std(final), total, 0.02)
    assert close(np.mean(pulses), expected_pulses, 0.01)
    assert abs(np.mean(final) - TARGET) < 0.1
    scan.append((step, overshoot_sd(step), total, np.std(final),
                 expected_pulses))
    if step == STEP:
        g_ver, n_ver, final_ver, thr = g, pulses, final, threshold
        total_ver = total

# the start is forgotten; strong cells receive fewer pulses
start_corr = np.corrcoef(start, g_ver)[0, 1]
gain_pulse_corr = np.corrcoef(gain, n_ver)[0, 1]
assert abs(start_corr) < 0.015 and gain_pulse_corr < -0.3
# same pulse counts handed to the wrong cells: narrowing must vanish
shuffled = rng.permutation(n_ver)
g_shuffled = start + STEP * gain * rng.gamma(SHAPE * shuffled, 1 / SHAPE)
assert np.std(g_shuffled) > fixed_sd

# late check: cells outside a window at T_CHECK are reset and written again
centre = TARGET - NU * mean_jump * np.log(T_USE / T_CHECK)
late_floor = np.sqrt(NU * JUMP**2 * np.log(T_USE / T_CHECK))
checked, final_late = np.zeros(CELLS), np.zeros(CELLS)
rounds = np.zeros(CELLS, dtype=int)
pending = np.arange(CELLS)
while pending.size:
    fresh = rng.normal(START, START_SD, pending.size)
    g, _ = write_verify(STEP, thr, gain[pending], fresh)
    _, mid_jumps, late_jumps = relaxation(pending.size)
    at_check = g + mid_jumps
    good = np.abs(at_check - centre) <= WINDOW
    checked[pending[good]] = at_check[good]
    final_late[pending[good]] = at_check[good] + late_jumps[good]
    rounds[pending] += 1
    pending = pending[~good]
assert close(np.var(final_late), np.var(checked) + late_floor**2, 0.03)
assert late_floor < np.std(final_late) < np.std(final_ver)

# resistance at the time of use
r_fixed = resistance(g_fixed + after)
r_ver, r_late = resistance(final_ver), resistance(final_late)
r_linear = 1e3 * total_ver / TARGET**2
assert close(np.std(r_ver), r_linear, 0.05)  # curvature of 1/G is neglected

# neglected effects, sized with the same numbers
kt_ev = const.k * TEMP / const.e
barrier = np.linspace(0.0, 2.5, 50_001)


def jumps_after_verify(temp_store):
    """Mean jumps when storage after verify is at another temperature."""
    rate_before = ATTEMPT * np.exp(-barrier / kt_ev)
    rate_after = ATTEMPT * np.exp(-barrier * const.e / (const.k * temp_store))
    fired = np.exp(-rate_before * T_VERIFY) * -np.expm1(-rate_after * T_USE)
    return NU / kt_ev * trapezoid(fired, barrier)


cold_jumps, hot_jumps = jumps_after_verify(TEMP), jumps_after_verify(TEMP_HOT)
assert close(cold_jumps, NU * log_span, 1e-3)
hot_relax = JUMP * np.sqrt(hot_jumps)
hot_total = np.hypot(overshoot_sd(STEP), hot_relax)
hot_shift = mean_jump * (hot_jumps - cold_jumps)
g_tel, _ = write_verify(STEP, thr, gain, start, telegraph=TELEGRAPH)
tel_total = np.sqrt(np.var(g_tel) + relax_sd**2 + TELEGRAPH**2)
g_sat, _ = write_verify(STEP, thr, gain, start, saturation=G_SAT)
local_sd = overshoot_sd(STEP) * (1 - thr / G_SAT)
assert close(np.std(g_sat), local_sd, 0.05)  # step varies during one pulse
g_norm, _ = write_verify(STEP, thr, gain, start, normal_steps=True)
bandwidth = 1 / (2 * READ_TIME)
thermal = 1e6 * np.sqrt(4 * const.k * TEMP * TARGET * 1e-6 * bandwidth) / READ_V
quantum = 2e6 * const.e**2 / const.h

print(f"start mean, sd: {START:.0f}, {START_SD:.0f} uS; target {TARGET:.0f} uS")
print(f"mean step {STEP:.0f} uS, shape {SHAPE}, gain sd {GAIN_SD:.2f}")
print(f"defects per unit ln(rate): {NU}; jump size {JUMP:.0f} uS")
print(f"fraction of jumps downward: {P_DOWN}")
print(f"verify, late check, use: {T_VERIFY:.0e}, {T_CHECK:.0f}, {T_USE:.0e} s")
print(f"short distance 0.3 step, mean overshoot/step: formula "
      f"{short_formula:.3f}, simulated {short_mc:.3f}")
print(f"FIXED COUNT of {FIXED_PULSES} pulses, before relaxation")
print(f"  sd from random steps: {part_random:.2f} uS")
print(f"  sd from gain differences: {part_gain:.2f} uS")
print(f"  total sd: formula {fixed_sd:.2f}, simulated {np.std(g_fixed):.2f} uS")
print("VERIFIED, before relaxation")
print(f"  threshold: {thr:.2f} uS; mean overshoot {overshoot_mean(STEP):.2f} uS")
print(f"  coefficient a: {overshoot_sd(1.0):.4f}")
print(f"  sd: formula {overshoot_sd(STEP):.2f}, simulated {np.std(g_ver):.2f} uS")
print(f"  correlation start-final: {start_corr:.3f}")
print(f"  correlation gain-pulse count: {gain_pulse_corr:.2f}")
print(f"  sd with pulse counts shuffled: {np.std(g_shuffled):.2f} uS")
print("RELAXATION from verify to use")
print(f"  ln(time ratio): {log_span:.2f}; mean jumps {NU * log_span:.2f}")
print(f"  mean drift: {drift:.2f} uS")
print(f"  sd: formula {relax_sd:.2f}, simulated {np.std(after):.2f} uS")
print(f"  correlation early-later relaxation: {early_late_corr:.3f}")
print(f"  variance per decade of time: {NU * JUMP**2 * np.log(10):.2f} uS^2")
print(f"  step m* with equal contributions: {relax_sd / overshoot_sd(1.0):.2f} uS")
print("SCAN: step, sd at verify, sd at use, simulated (uS); pulses")
for row in scan:
    print("  %.0f  %.2f  %.2f  %.2f ; %.1f" % row)
fixed_use = np.hypot(fixed_sd, relax_sd)
print(f"sd at use, fixed count: {fixed_use:.2f} uS")
print(f"narrowing factor at verify: {fixed_sd / overshoot_sd(STEP):.2f}")
print(f"narrowing factor at use: {fixed_use / total_ver:.2f}")
print(f"upper limit of factor at use, no later check: {fixed_use / relax_sd:.2f}")
print(f"LATE CHECK, window +-{WINDOW:.0f} uS around {centre:.2f} uS")
print(f"  sd of accepted cells at check: {np.std(checked):.2f} uS")
print(f"  floor after check: {late_floor:.2f} uS")
print(f"  sd at use: {np.std(final_late):.2f} uS")
print(f"  mean writing rounds: {rounds.mean():.2f}")
print("RESISTANCE at use: sd; 5 % and 95 % points (kohm)")
for name, r in (("fixed", r_fixed), ("verified", r_ver), ("late check", r_late)):
    low, high = np.percentile(r, [5, 95])
    print(f"  {name}: {np.std(r):.3f}; {low:.2f}, {high:.2f}")
print(f"  verified, linear estimate of sd: {r_linear:.3f} kohm")
print("NEGLECTED EFFECTS")
print(f"  storage at {TEMP_HOT:.0f} K, not {TEMP:.0f} K: relaxation sd "
      f"{hot_relax:.2f}, total {hot_total:.2f} uS")
print(f"  extra mean drift at {TEMP_HOT:.0f} K: {hot_shift:.2f} uS")
print(f"  telegraph noise +-{TELEGRAPH:.0f} uS: sd at verify "
      f"{np.std(g_tel):.2f}, at use {tel_total:.2f} uS")
print(f"  steps vanishing at {G_SAT:.0f} uS: sd at verify {np.std(g_sat):.2f}, "
      f"local-step formula {local_sd:.2f} uS")
print(f"  normal steps, some negative: sd at verify {np.std(g_norm):.2f} uS")
print(f"  thermal read noise ({READ_V} V, {READ_TIME:.0e} s): {thermal:.3f} uS")
print(f"  conductance quantum 2e^2/h: {quantum:.1f} uS")
print("done: every assertion held")
```

It prints:

```
start mean, sd: 20, 4 uS; target 100 uS
mean step 4 uS, shape 2, gain sd 0.15
defects per unit ln(rate): 0.4; jump size 1 uS
fraction of jumps downward: 0.6
verify, late check, use: 1e-06, 1, 1e+04 s
short distance 0.3 step, mean overshoot/step: formula 0.825, simulated 0.823
FIXED COUNT of 20 pulses, before relaxation
  sd from random steps: 12.79 uS
  sd from gain differences: 12.00 uS
  total sd: formula 17.99, simulated 18.04 uS
VERIFIED, before relaxation
  threshold: 98.84 uS; mean overshoot 3.00 uS
  coefficient a: 0.6782
  sd: formula 2.71, simulated 2.71 uS
  correlation start-final: -0.003
  correlation gain-pulse count: -0.66
  sd with pulse counts shuffled: 26.14 uS
RELAXATION from verify to use
  ln(time ratio): 23.03; mean jumps 9.21
  mean drift: -1.84 uS
  sd: formula 3.03, simulated 3.04 uS
  correlation early-later relaxation: 0.000
  variance per decade of time: 0.92 uS^2
  step m* with equal contributions: 4.47 uS
SCAN: step, sd at verify, sd at use, simulated (uS); pulses
  8  5.43  6.22  6.22 ; 10.4
  4  2.71  4.07  4.07 ; 20.9
  2  1.36  3.32  3.32 ; 41.8
  1  0.68  3.11  3.11 ; 83.7
sd at use, fixed count: 18.24 uS
narrowing factor at verify: 6.63
narrowing factor at use: 4.48
upper limit of factor at use, no later check: 6.01
LATE CHECK, window +-2 uS around 100.74 uS
  sd of accepted cells at check: 1.12 uS
  floor after check: 1.92 uS
  sd at use: 2.22 uS
  mean writing rounds: 2.20
RESISTANCE at use: sd; 5 % and 95 % points (kohm)
  fixed: 1.992; 7.66, 14.12
  verified: 0.402; 9.34, 10.66
  late check: 0.223; 9.66, 10.40
  verified, linear estimate of sd: 0.407 kohm
NEGLECTED EFFECTS
  storage at 358 K, not 300 K: relaxation sd 3.50, total 4.43 uS
  extra mean drift at 358 K: -0.61 uS
  telegraph noise +-1 uS: sd at verify 2.89, at use 4.31 uS
  steps vanishing at 200 uS: sd at verify 1.39, local-step formula 1.37 uS
  normal steps, some negative: sd at verify 2.22 uS
  thermal read noise (0.2 V, 1e-07 s): 0.014 uS
  conductance quantum 2e^2/h: 77.5 uS
done: every assertion held
```
